\section*{Trap emission-rate spectra from capacitance transients by regularised Laplace inversion}

\section{A slow capacitance and the question it raises}

A metal gate, a layer of HfO$_2$ and a thin SiO$_2$ layer sit on n-type silicon. A pulse into accumulation fills the interface traps with electrons. The gate is then held at a fixed bias that depletes the silicon. The trapped electrons leave for the conduction band, and the high-frequency capacitance rises for a few tenths of a second. Which emission rates are present, and how many traps has each?

A trap at depth $E$ below the conduction band captures at rate $\sigma_n v n_s$, where $\sigma_n$ is its cross-section, $v$ the thermal velocity and $n_s$ the surface electron density. In equilibrium with the Fermi level at the trap, $n_s=N_c e^{-E/kT}$ and, with unit degeneracy factor, the trap is half full. Capture and emission then balance only if
\begin{equation}
e_n=\nu e^{-E/kT},\qquad \nu=\sigma_n vN_c .
\label{eq:rate}
\end{equation}
In depletion recapture is neglected, so each group decays exponentially. Let $D(E)$ be the trap density per area and energy, and let $u=\ln(e_n/1\,\mathrm{s^{-1}})$. Since $u=\ln\nu-E/kT$, we have $|dE|=kT\,du$, and the trapped density is
\begin{equation}
n(t)=\int D\,e^{-e_nt}dE=\int g(u)\,e^{-e^ut}du,\qquad g(u)=kT\,D(E).
\label{eq:laplace}
\end{equation}
Here and below, $t$ in an exponent or logarithm is in seconds. The rate spectrum $g\ge0$ is thus an energy spectrum, provided $\sigma_n$ is known and common to the traps.

\section{The first repair: a signal linear in charge}

The obvious signal is the change of $C$, but $C$ is not linear in $n$. Let $\varphi(x)$ be the upward band bending in volts, $\psi$ its surface value and $V_T=kT/q$. With donors of density $N_D$ and Boltzmann electrons, Poisson's equation is
\[
\varphi''=\frac{qN_D}{\varepsilon}\left(1-e^{-\varphi/V_T}\right).
\]
Multiplying by $2\varphi'$ and integrating from the neutral bulk gives the silicon charge $Q=\varepsilon|\varphi'|$ at the surface:
\[
Q^2=2q\varepsilon N_D\left[\psi-V_T(1-e^{-\psi/V_T})\right]
\simeq2q\varepsilon N_D(\psi-V_T),
\]
where the last form needs $\psi\gg V_T$. Hence the silicon capacitance is $dQ/d\psi=q\varepsilon N_D/Q$. Traps and holes do not follow the measuring frequency, so
\[
\frac1C=\frac1{C_{ox}}+\frac{Q}{q\varepsilon N_D}.
\]
Squaring, and inserting $Q^2$ in the last term,
\[
\frac1{C^2}=\frac1{C_{ox}^2}+\frac{2}{q\varepsilon N_D}
\left[\frac{Q}{C_{ox}}+\psi-V_T\right].
\]
Let $V$ be the bias below the flat-band voltage with empty traps. Trapped electrons offset part of the donor charge seen by the gate, so $V=\psi+(Q-qn)/C_{ox}$. The bracket equals $V-V_T+qn/C_{ox}$, and
\begin{equation}
\frac1{C^2}=\text{constant}+\frac{2n}{\varepsilon N_DC_{ox}} .
\label{eq:cap}
\end{equation}
The data are therefore $y=\varepsilon N_DC_{ox}/(2C^2)$, which is $n$ plus an unknown baseline. The final capacitance need not be known. Traps too slow to decay during the measurement also enter the baseline. Differentiation gives the noise in $n$ as $\varepsilon N_DC_{ox}\,\delta C/C^3$, nearly constant when $C$ changes little.

\section{Why fitting the data as well as possible fails}

Put $x=\ln t$ and $z=u+x$. Equation (\ref{eq:laplace}) becomes a convolution, so test it with a ripple $g=e^{i\omega u}$ that starts at a very low $u=-U$. Integration by parts gives
\[
\int_{-U}^{\infty}e^{i\omega u}e^{-e^{u+x}}du
=-\frac{e^{-i\omega U}}{i\omega}
+\frac{e^{-i\omega x}}{i\omega}\int_{-\infty}^{\infty}e^{i\omega z}e^{z}e^{-e^z}dz
\]
as $e^{x-U}\to0$. The first term is independent of time and joins the baseline. With $s=e^z$ the last integral is $\Gamma(1+i\omega)$, and $\Gamma(1+i\omega)/(i\omega)=\Gamma(i\omega)$. The reflection formula $\Gamma(z)\Gamma(1-z)=\pi/\sin\pi z$ with $\Gamma(1-z)=-z\Gamma(-z)$ gives, at $z=i\omega$,
\begin{equation}
|\Gamma(i\omega)|^2=\Gamma(i\omega)\Gamma(-i\omega)
=\frac{\pi}{\omega\sinh\pi\omega}.
\label{eq:gamma}
\end{equation}
For large $\omega$ the ripple reaches the data reduced by $\sqrt{2\pi/\omega}\,e^{-\pi\omega/2}$. Inversion multiplies noise by the reciprocal.

In the example below, the noise per sample is $2.16\times10^7\,\mathrm{cm^{-2}}$. At $\omega=6$ the reduction factor is $8.26\times10^{-5}$, so a spectral ripple that extends well beyond the measured rates, with amplitude $2.16\times10^7/8.26\times10^{-5}=2.6\times10^{11}\,\mathrm{cm^{-2}}$ per unit $u$, changes the data by no more than one sample's noise. The highest peak of the true spectrum is $kTD=0.01723\times1.20\times10^{12}=2.1\times10^{10}$ in the same unit. Fitting 121 samples together gains a factor of about $\sqrt{121/2}\simeq8$, which still leaves an uncertain ripple larger than the peak. More freedom in the fit thus buys noise, and something must suppress fast ripples.

\section{A penalty that can be diagonalised}

Let rates $u_j$ have spacing $\Delta u$, and let sample times $t_i$ be equally spaced in $\ln t$, with equal independent noise. If the noise differs between samples, each equation, including its baseline term, is first divided by its own standard deviation. Let $K_{ij}=\Delta u\,e^{-t_i e^{u_j}}$. For equal noise and any $g$, the best baseline is the mean of $y-Kg$; removing it applies the projector $P$ that subtracts the mean. If the equations have been scaled, $P$ must instead remove the component along the scaled baseline column, which is no longer constant. We minimise
\begin{equation}
J=\rho+\mu\eta,\quad \rho=\|P(Kg-y)\|^2,\quad
\eta=\|Lg\|^2\simeq\int(g'')^2du .
\label{eq:functional}
\end{equation}
The matrix $L$ is the second difference $(1,-2,1)$ divided by $\Delta u^{3/2}$: division by $\Delta u^2$ makes a derivative, and a factor $\Delta u^{1/2}$ makes the sum an integral. Setting $g=0$ just outside the grid makes $L$ invertible. This assumes that the spectrum fades before the window ends; otherwise the edge values cannot be trusted.

With $h=Lg$ and the singular value decomposition $PKL^{-1}=\sum_k s_ka_kb_k^{T}$, let $\beta_k=a_k^{T}Py$ and let $h_k$ be the component of $h$ along $b_k$. Each component minimises $(s_kh_k-\beta_k)^2+\mu h_k^2$, so
\[
h_k=\frac{s_k\beta_k}{s_k^2+\mu}
=\frac{s_k^2}{s_k^2+\mu}\,\frac{\beta_k}{s_k}.
\]
The first factor of the last form is a filter: components with $s_k^2\gg\mu$ pass, the others are suppressed. The residual component is $s_kh_k-\beta_k=-\mu\beta_k/(s_k^2+\mu)$. Therefore
\begin{equation}
\rho=\rho_0+\sum_k\frac{\mu^2\beta_k^2}{(s_k^2+\mu)^2},\qquad
\eta=\sum_k\frac{s_k^2\beta_k^2}{(s_k^2+\mu)^2},
\label{eq:norms}
\end{equation}
where $\rho_0$ is the part of the data no spectrum can reach. One decomposition serves every $\mu$.

\section{Letting the two norms choose the smoothing}

Minimising $\rho$ alone selects $\mu\to0$, the failed scheme; minimising $\eta$ alone selects a zero spectrum. The two must be weighed together. Let $g_1,g_2$ be minimisers at $\mu_1<\mu_2$. Each is at least as good as the other at its own $\mu$:
\[
\rho_1+\mu_1\eta_1\le\rho_2+\mu_1\eta_2,\qquad
\rho_2+\mu_2\eta_2\le\rho_1+\mu_2\eta_1 .
\]
Rearranged, these give
\begin{equation}
\mu_1(\eta_1-\eta_2)\le\rho_2-\rho_1\le\mu_2(\eta_1-\eta_2).
\label{eq:sandwich}
\end{equation}
As $\mu_2\to\mu_1$ the exchange rate is $d\rho=-\mu\,d\eta$. The argument compares admissible spectra and so also holds under the constraint $g\ge0$.

Plot $Y=\frac12\ln\eta$ against $X=\frac12\ln\rho$, and define
\[
q=\frac{\rho}{\mu\eta},\qquad \delta=-\frac{d\ln\eta}{d\ln\mu}.
\]
A prime now means $d/d\ln\mu$. Then $\eta'=-\delta\eta$ and $\rho'=-\mu\eta'=\delta\rho/q$, so $X'=\delta/(2q)$ and $Y'=-\delta/2$. The slope is $Y'/X'=-q$ and the tangent angle is $\theta=-\arctan q$. From the definition of $q$,
\[
\frac{q'}q=\frac{\rho'}\rho-1-\frac{\eta'}\eta=\frac\delta q-1+\delta,
\qquad
\theta'=-\frac{q'}{1+q^2}=\frac{q(1-\delta)-\delta}{1+q^2}.
\]
Arc length $\ell$ grows as $\ell'=X'\sqrt{1+q^2}=\delta\sqrt{1+q^2}/(2q)$. The curvature $\kappa=\theta'/\ell'$ is
\begin{equation}
\kappa=\frac{2\left[q^2(1/\delta-1)-q\right]}{(1+q^2)^{3/2}} .
\label{eq:curvature}
\end{equation}
Differentiating (\ref{eq:norms}) supplies $\delta=(2\mu/\eta)\sum_k s_k^2\beta_k^2/(s_k^2+\mu)^3$, so no numerical derivative is needed.

The formula shows what a corner means. For small $\delta$, $\kappa\simeq2q^2/[\delta(1+q^2)^{3/2}]$. At given $\delta$ this is largest at $q=\sqrt2$, where residual and penalty are comparable, and it grows as the roughness becomes insensitive to $\mu$. The rule is to take the largest $\kappa$ in a broad scan, provided that the residual there is compatible with the noise. A second corner can appear at much stronger smoothing, where the residual is far above the noise; it must be rejected.

This is a heuristic. If the corner stays near $q=1$ as the noise variance $\sigma^2$ per sample falls, then $\mu\simeq\rho/\eta$ falls in proportion to $\sigma^2$. The usual sufficient condition for convergence, $\sigma^2/\mu\to0$, is then not met, and no convergence is claimed. The largest curvature can also fall at the oversmoothed corner. In the example below this happens in a few percent of draws; it happens in about two thirds of them if neighbouring samples have correlation 0.9, and almost always if independent noise is ten times larger. The check of the residual therefore matters.

The unconstrained fit may go negative. The last step therefore minimises (\ref{eq:functional}) again with $g\ge0$ at the selected $\mu$. Selection comes first because (\ref{eq:norms}) is smooth in $\mu$, whereas the constrained norms can have kinks when a grid value reaches zero.

\section{What the chosen smoothing can resolve}

Away from the window edges, with $m$ samples per unit $\ln t$, each ripple amplitude $G$ minimises $m|\Gamma G-Y_\omega|^2+\mu\omega^4|G|^2$, where $Y_\omega$ is the data amplitude. If $Y_\omega=\Gamma G_{\rm true}$, then $G=fG_{\rm true}$ with
\begin{equation}
f(\omega)=\frac{m|\Gamma(i\omega)|^2}{m|\Gamma(i\omega)|^2+\mu\omega^4}.
\label{eq:filter}
\end{equation}
Let $f(\omega_c)=1/2$. Two lines one period apart, $2\pi/\omega_c$ in $u$, should be separable; their rate ratio is $\exp(2\pi/\omega_c)$. This is an estimate of scale, not a sharp bound.

At small $\omega$, $|\Gamma|^2\simeq1/\omega^2$ and $1-f\simeq\mu\omega^6/m$. Moments of a spectrum are derivatives of its Fourier transform at $\omega=0$, so this linear filter leaves total amount, mean and variance unchanged. It lowers peaks without a matching increase in the variance, which it can do by adding small negative side lobes.

\section{Two trap groups at 200 K}

The model stack has 6 nm HfO$_2$ of relative permittivity 20 on 1 nm SiO$_2$, giving $C_{ox}=1.59\,\mathrm{\mu F/cm^2}$. The silicon has $N_D=10^{16}\,\mathrm{cm^{-3}}$ and is biased 0.75 V below flat band. Two Gaussian trap groups, each with a standard deviation of 10 meV, lie 0.35 and 0.41 eV below the conduction band and hold $3\times10^{10}$ and $2\times10^{10}\,\mathrm{cm^{-2}}$. With $\sigma_n=10^{-15}\,\mathrm{cm^2}$, $\nu=2.87\times10^{11}\,\mathrm{s^{-1}}$.

For an area of $10^{-3}\,\mathrm{cm^2}$ the final capacitance is 33.6 pF, and full traps lower it by 115 fF. The noise, 1 fF per shot averaged over 400 shots, is 0.05 fF. Treating $C$ as linear with its slope at the final value would misstate the full drop by 0.51\%, or 0.59 fF, twelve times the noise. Most of this is an error of scale; the deviation from the best straight line is 0.1 fF, twice the noise. The simulated capacitance comes from a numerical solution with the full electron tail; in a test without noise, (\ref{eq:cap}) returns $n(t)$ to within $10^{-5}$ of its initial value.

There are 121 times from 0.1 ms to 10 s and 81 rates from 0.1 to $10^4\,\mathrm{s^{-1}}$. With amounts in units of $10^{10}\,\mathrm{cm^{-2}}$, part of the scan reads:
\begin{center}
\begin{tabular}{cccccc}
$\mu$ & $\sqrt\rho$ & $\sqrt\eta$ & $q$ & $\delta$ & $\kappa$\\
$1.42\times10^{-8}$ & 0.0188 & 15.8 & 99 & 0.89 & 0.002\\
$1.42\times10^{-6}$ & 0.0193 & 5.53 & 8.5 & 0.119 & 1.7\\
$1.42\times10^{-5}$ & 0.0199 & 5.07 & 1.07 & 0.052 & 12.5\\
$1.42\times10^{-4}$ & 0.0239 & 4.78 & 0.18 & 0.085 & 0.30\\
$1.42\times10^{-2}$ & 0.216 & 2.56 & 0.50 & 0.44 & $-0.26$
\end{tabular}
\end{center}
Above the corner value of $\mu$ the residual climbs; below it the roughness eventually does. At the corner, (\ref{eq:curvature}) gives $2(1.145\times18.1-1.07)/2.145^{3/2}\simeq12.5$. Finite differences of directly solved fits give 12.51 as well.

The rms residual there is 0.84 of the true noise. The fit uses 11.4 effective components, the sum of the filter factors, so noise alone would give between $\sqrt{(120-22.8)/120}=0.90$ and $\sqrt{(120-11.4)/120}=0.95$, with a scatter of about 7\%. This draw is low by one to two standard deviations.

Imposing $g\ge0$ changes $\sqrt\rho$ to 0.01956 and $\sqrt\eta$ to 5.63. The residual falls slightly, yet $J$ rises from $7.6\times10^{-4}$ to $8.3\times10^{-4}$, as a constrained minimum must. Between $0.98\mu$ and $1.02\mu$ the measured $-\Delta\rho/\Delta\eta$ is $0.9999\mu$, inside the bounds (\ref{eq:sandwich}).

The spectrum splits at its valley into two groups. The slow one has $2.00\times10^{10}\,\mathrm{cm^{-2}}$ at $13.3\,\mathrm{s^{-1}}$, against a true $13.4\,\mathrm{s^{-1}}$. Its depth is $kT\ln(\nu/e_n)=17.23\,\mathrm{meV}\times23.8=410$ meV. The fast one has $3.0\times10^{10}\,\mathrm{cm^{-2}}$ at $434\,\mathrm{s^{-1}}$, or 350 meV. The widths return as 9.9 and 10.0 meV, but the peak densities, $7.5\times10^{11}$ and $1.13\times10^{12}\,\mathrm{cm^{-2}eV^{-1}}$, are about 6\% low. Preserved widths with lowered peaks agree qualitatively with the linear filter, which without noise lowers these peaks by 8 to 9\% rather than 6\%; that the pattern holds for constrained fits in general is a conjecture.

These are results of one noise draw, not error bars. Over 200 draws, the unconstrained spectrum at the largest curvature, taken without the residual check, has a median rms error of 11\% relative to the rms true spectrum. The best $\mu$, knowable only in simulation, gives 7\%. The corner oversmooths here: its $\mu$ is typically 18 times the best. Dividing it by 1000 gives 25\% error, multiplying by 1000 gives 37\%.

The half-pass frequency is $\omega_c=3.09$, hence a separable rate ratio of 7.7, or 35 meV in depth. In a noise-free test of the linear filter, two equal sharp lines 2.0 apart in $u$ separate and two lines 0.86 apart merge. The groups, 60 meV apart, are comfortably resolved.

\section{From this model to a real stack}

The layer thicknesses and permittivities are rough values chosen for a test capacitor, not those of a measured device. The peak trap density, near $10^{12}\,\mathrm{cm^{-2}eV^{-1}}$, is high for a well-passivated interface. Two isolated groups are a choice of the model; a real interface usually has a continuous background too, which may violate the zero condition at the grid edges. One important physical omission is the field dependence of the barrier. For a trap that is positive when empty, the bulk Poole--Frenkel formula at the surface field of 0.047 MV/cm gives a barrier lowering of 48 meV and a 16-fold higher rate; the inferred depth would then be too small by 48 meV. This is an estimate of scale. The formula is one-dimensional: averaging over the directions of escape into the silicon gives about 8-fold, or 35 meV. It also treats the oxides and the gate as if they were silicon; their screening reduces the lowering along the field to about 43 meV. The rate changes by just 0.5\% during the transient, so the decay stays nearly exponential while the energy scale is wrong. A tenfold error in $\sigma_n$ shifts that scale by 40 meV. Both exceed the errors of the inversion in this example.

Oxide border traps are a second ambiguity. If tunnelling slows emission by $e^{-2\lambda z}$ at distance $z$ from the silicon, a uniform density $N_b$ contributes $N_b/(2\lambda)$ per unit $u$, because $|du|=2\lambda\,dz$. For $N_b=10^{17}\,\mathrm{cm^{-3}}$, a 3.5 eV barrier and a tunnelling mass of 0.4 electron masses, this is 4\% of the higher peak for traps near the interface. Deeper traps count less in the capacitance, by the factor $1-zC_{ox}/\varepsilon_{ox}$ with $\varepsilon_{ox}$ the permittivity of SiO$_2$; at 1 nm it is 0.54. In 1 nm of SiO$_2$ the background extends from the interface rate downward by about 12 in $u$. If it reaches an edge of the grid, the zero condition distorts the fit, most strongly near that edge. Equation (\ref{eq:rate}) would misread this background as deeper interface traps. Starting at the rate of the fast group, it does reach the lower edge, 8.4 away in $u$; split at the valley, the slow group then appears about 25\% larger and twice as wide.

Other effects can also exceed the noise. A 0.05 K drift between transients shifts the slow rate by 0.6\%. The same drift within one transient, at fixed gate voltage, also moves the flat-band voltage by $(k/q)[\ln(N_c/N_D)+3/2]\times0.05\,\mathrm{K}\simeq38\,\mathrm{\mu V}$. Multiplied by $C_{ox}/q$, this mimics a change in $n$ of about $4\times10^8\,\mathrm{cm^{-2}}$, nearly twenty times the noise. A 20 $\mu$s meter lag changes the fast amplitude by about 1\%, but it also delays the step out of accumulation. After a fill 0.5 V above flat band that step is 1.4 nF, and $e^{-5}$ of it, about 10 pF or eighty times the whole signal, remains at 0.1 ms; it falls below the noise only after $20\,\mathrm{\mu s}\times\ln(1.4\,\mathrm{nF}/0.05\,\mathrm{fF})\simeq0.34$ ms. A window starting at 0.1 ms needs a faster meter or an input blanked during the pulse. Hole generation is weaker. With a midgap density of $10^{11}\,\mathrm{cm^{-2}eV^{-1}}$, the steady-state rate would give $2\times10^7\,\mathrm{cm^{-2}}$ in 10 s, about one noise unit. This is an upper estimate: midgap traps emit at $\sigma_nvn_i<10^{-3}\,\mathrm{s^{-1}}$, where $n_i$ is the intrinsic density, so traps that start full are still far from the steady state after 10 s and generate far fewer holes. At a band bending of 0.72 V the silicon is below strong inversion, and its surface can hold only about $10^5$ free holes per $\mathrm{cm^2}$. This does not limit the charge: the surface Fermi level lies about 0.27 eV below midgap, so traps in that range capture the holes and could store some $10^{10}\,\mathrm{cm^{-2}}$. It is the slow generation that keeps the effect small within 10 s. Recapture, at $10^{-9}$ of emission for the deepest trap in the window, and escape to the gate, near $4\times10^{-8}\,\mathrm{s^{-1}}$, are negligible for these parameters. The numerical output below lists most of the values used here.

\section*{Computed values}
\begin{verbatim}
T = 200 K, kT = 17.23 meV, N_D = 1e+16 cm^-3
HfO2 6 nm (k=20), SiO2 1 nm (k=3.9), C_ox = 1.591 uF/cm2
bias below flat band 0.75 V, band bending 0.720 V
area 1e-03 cm2, final capacitance 33.646 pF
capacitance drop, all traps full 114.9 fF
noise 0.050 fF = 2.16e+07 cm^-2 trapped
sigma_n 1e-15 cm2, v_th 1.870e+07 cm/s, N_c 1.533e+19 cm^-3
emission prefactor 2.867e+11 1/s
times 1e-04 to 10 s: 121; rates 0.1 to 10000 1/s: 81
ripple attenuation at omega=1.5: 1.940e-01
ripple attenuation at omega=3.0: 1.300e-02
ripple attenuation at omega=6.0: 8.258e-05
L-curve: mu, residual norm, roughness norm, q, delta, kappa
 (norms for amounts in 1e10 cm^-2)
 1.42e-08 0.01881 15.820 99.2 0.8907 0.002
 1.42e-07 0.01900 7.514 44.9 0.3989 0.066
 1.42e-06 0.01927 5.530 8.52 0.1188 1.680
 1.42e-05 0.01985 5.074 1.07 0.0524 12.514
 1.42e-04 0.02394 4.778 0.176 0.0850 0.302
 1.42e-03 0.07587 3.831 0.275 0.3123 -0.194
 1.42e-02 0.21623 2.556 0.502 0.4410 -0.260
corner curvature by finite differences 12.513
rms residual / noise at corner 0.837
effective components 11.40
non-negative: -(d rho/d eta)/mu = 0.9999
non-negative: residual 0.01956, roughness 5.629
slow true: 2.00e10 cm^-2, 13.36 1/s, 0.410 eV, width 10.0 meV
slow found: 1.997e10 cm^-2, 13.28 1/s, 0.4101 eV, width 9.9 meV
slow peak D_it: found 7.54e+11, true 7.98e+11 cm^-2 eV^-1
fast true: 3.00e10 cm^-2, 434.36 1/s, 0.350 eV, width 10.0 meV
fast found: 3.005e10 cm^-2, 434.42 1/s, 0.3500 eV, width 10.0 meV
fast peak D_it: found 1.13e+12, true 1.20e+12 cm^-2 eV^-1
half-pass frequency 3.088; separable rate ratio 7.65 = 35.1 meV
sharp-line height: grid 0.9880, formula 0.9856
200 draws, median error: corner 11.2%, best 7.0%
 mu/1000: 25.5%, mu*1000: 36.8%
 median corner mu / best mu 17.78
energy shift for tenfold sigma_n 39.7 meV
error if C is taken linear 0.51%
field 0.0466 MV/cm, Poole-Frenkel lowering 47.9 meV, rate factor 16.1
 rate change during transient 0.49%
border traps at 1e17 cm^-3: 8.25e+08 cm^-2 per ln rate, 4.0% of peak
escape to gate 3.6e-08 1/s; recapture/emission at 0.494 eV 1.4e-09
holes in 10 s (midgap D_it 1e11 cm^-2 eV^-1) 2.0e+07 cm^-2
rate shift for 0.05 K drift 0.64%; 20 us meter lag, fast amplitude 0.88%
\end{verbatim}
